\section*{Response of a convective accelerometer to pressure, power, size and temperature}

A convective accelerometer holds a heated gas in a closed cavity. An acceleration drives a buoyant flow, which warms one of two symmetrically placed temperature sensors and cools the other. Their temperature difference $\delta T$ is the signal. Take such a cavity in a nitrogen package at 3 bar. In which direction, and by what factor, does the signal change when the pressure is changed, the heater power is raised, the cavity is made smaller, the gas warms up, or the sensors are moved? We derive one scaling law, evaluate its coefficient for a model cavity, and then answer each question first by reasoning and then by calculation.

\subsection*{Premises and conventions}

We work in the frame of the package. Its acceleration, less the acceleration of gravity, is the constant vector $a\,\mathbf e_x$. The cavity has size $L$ and rigid walls at a uniform temperature $T_w$. The heater is a prescribed source in the gas, with power density $Q$ and total power $P$. Neither the heater nor the sensors obstruct the flow. Cavity and source are mirror symmetric about the plane $x=0$, and the sensors sit at mirror-image points. The signal $\delta T$ is the temperature at the sensor with $x>0$ minus that at its partner. The overheat $\Delta T$ is the peak value of $T-T_w$ at $a=0$.

The gas is a continuum that does not slip at the walls and takes their temperature there. We use the Boussinesq model, with the premise $\Delta T\ll T_m$, where $T_m$ is the mean gas temperature. The density $\rho$, viscosity $\mu$, thermal conductivity $k$, specific heat $c_p$ and expansion coefficient $\beta$ are constants, evaluated at $T_m$ and the package pressure $p$. Thermal expansion enters through the body force per volume, $-\rho[1-\beta(T-T_m)]\,a\,\mathbf e_x$. Viscous heating and compression work are left out. With a uniform part of the body force absorbed into a pressure $p'$, the steady velocity $\mathbf v$ and temperature $T$ obey
\begin{equation}
\begin{aligned}
\nabla\cdot\mathbf v&=0,\\
\rho\,(\mathbf v\cdot\nabla)\mathbf v&=-\nabla p'+\mu\nabla^2\mathbf v+\rho\beta a\,(T-T_w)\,\mathbf e_x,\\
\rho c_p\,\mathbf v\cdot\nabla T&=k\nabla^2T+Q .
\end{aligned}
\label{eq:bouss}
\end{equation}
The buoyancy term pushes warm gas in the direction of the acceleration.

\subsection*{The scaling law}

Introduce the kinematic viscosity $\nu=\mu/\rho$ and the thermal diffusivity $\alpha=k/(\rho c_p)$. Measure lengths in units of $L$, and set $\mathbf u=\mathbf vL/\alpha$, $\theta=(T-T_w)/\Delta T$, $\Pi=p'L^2/(\mu\alpha)$ and $q=QL^2/(k\Delta T)$. Equation~\eqref{eq:bouss} becomes $\nabla\cdot\mathbf u=0$ and
\begin{equation}
\frac{1}{\mathrm{Pr}}(\mathbf u\cdot\nabla)\mathbf u=-\nabla\Pi+\nabla^2\mathbf u+\mathrm{Ra}\,\theta\,\mathbf e_x,
\qquad
\mathbf u\cdot\nabla\theta=\nabla^2\theta+q,
\label{eq:scaled}
\end{equation}
with the Rayleigh and Prandtl numbers
\begin{equation}
\mathrm{Ra}=\frac{\beta a\,\Delta T\,L^3}{\nu\alpha},\qquad \mathrm{Pr}=\frac{\nu}{\alpha}.
\label{eq:ra}
\end{equation}
Since $\Delta T$ is proportional to the heater power, the function $q$ is fixed by the shapes of source and cavity.

By weak convection we mean that the solution is expanded in powers of Ra about the gas at rest and that the first order is kept. Insert $\theta=\theta_0+\mathrm{Ra}\,\theta_1$, $\mathbf u=\mathrm{Ra}\,\mathbf u_1$ and $\Pi=\mathrm{Ra}\,\Pi_1$ into Eq.~\eqref{eq:scaled}. The inertial term is of order $\mathrm{Ra}^2$ and drops out, leaving
\begin{equation}
\nabla^2\theta_0=-q,\qquad
\nabla^2\mathbf u_1-\nabla\Pi_1=-\theta_0\,\mathbf e_x,\qquad
\nabla^2\theta_1=\mathbf u_1\cdot\nabla\theta_0 .
\label{eq:first}
\end{equation}
Here $\nabla\cdot\mathbf u_1=0$, and $\theta_0$, $\mathbf u_1$ and $\theta_1$ vanish at the walls. No gas property appears in this problem. The conduction field $\theta_0$ is even in $x$ and cancels between the sensors. Calling $C$ the difference of $\theta_1$ between them, we obtain
\begin{equation}
\delta T=C\,\mathrm{Ra}\,\Delta T ,
\label{eq:signal}
\end{equation}
where $C$ is fixed by the geometry. Reflection in $x=0$ turns the solution for Ra into that for $-\mathrm{Ra}$ and exchanges the sensors. The signal therefore reverses with the acceleration, and its expansion has no term in $\mathrm{Ra}^2$.

For an ideal gas of molecular mass $m$, $\beta=1/T_m$ and $\rho=pm/(k_BT_m)$, with $k_B$ the Boltzmann constant. We assume the specific heat of rigid diatomic molecules, $c_p=7k_B/(2m)$. Then
\begin{equation}
\delta T=C\,\frac{\rho^2c_p\,a\,\Delta T^2L^3}{T_m\,\mu k}
=\frac{7C}{2}\,\frac{m}{k_BT_m^3\,\mu k}\;a\,p^2\,\Delta T^2L^3 .
\label{eq:gas}
\end{equation}
We further assume that $\mu$ and $k$ are independent of pressure and that both vary as $T_m^{\,s}$. At fixed mean temperature the signal then scales as $a\,p^2\Delta T^2L^3$.

For reasoning it helps to split the law into two steps. Buoyancy balanced against viscous drag sets a flow speed $U$. The heat carried by that flow, compared with the heat conducted, sets the fraction of the overheat that appears as signal:
\begin{equation}
U\propto\frac{\rho\beta a\,\Delta T\,L^2}{\mu},\qquad
\frac{\delta T}{\Delta T}\propto\frac{\rho c_p\,UL}{k}.
\label{eq:steps}
\end{equation}

\subsection*{A model cavity}

Let the cavity be a circular cylinder of radius $L$ and length $W$, with its axis perpendicular to $x$, and let the gas be heated uniformly. We treat the fields as two-dimensional, with no drag or heat loss at the ends. In polar coordinates, with $r$ in units of $L$ and $\varphi$ measured from the $x$ axis, the conduction field is $\theta_0=1-r^2$, so that $q=4$. Multiplying $Q=4k\Delta T/L^2$ by the volume, and averaging $\theta_0$ over the cross-section, gives
\begin{equation}
P=4\pi kW\,\Delta T,\qquad T_m=T_w+\tfrac12\Delta T .
\label{eq:power}
\end{equation}

Write the flow with a stream function, $u_{1x}=\partial\psi/\partial y$ and $u_{1y}=-\partial\psi/\partial x$. The curl of the momentum balance in Eq.~\eqref{eq:first} gives $\nabla^4\psi=-\partial\theta_0/\partial y=2r\sin\varphi$. The Laplacian turns $r^n\sin\varphi$ into $(n^2-1)\,r^{n-2}\sin\varphi$, and acts in the same way on $r^n\cos\varphi$. A particular solution is thus $r^5\sin\varphi/96$. Adding multiples of $r\sin\varphi$ and $r^3\sin\varphi$ to bring the gas to rest at $r=1$ yields
\begin{equation}
\psi=\frac{r(1-r^2)^2}{96}\sin\varphi,\qquad
u_{1r}=\frac1r\frac{\partial\psi}{\partial\varphi}=\frac{(1-r^2)^2}{96}\cos\varphi .
\label{eq:flow}
\end{equation}
The gas crosses the centre in the direction of the acceleration, at the speed $U=\alpha\,\mathrm{Ra}/(96L)$, and returns along the wall.

The temperature equation now reads $\nabla^2\theta_1=-r(1-r^2)^2\cos\varphi/48$. Solving it power by power, and adding a multiple of $r\cos\varphi$ to make $\theta_1$ vanish at the wall, gives
\begin{equation}
\theta_1=\frac{3r-6r^3+4r^5-r^7}{2304}\cos\varphi .
\label{eq:theta}
\end{equation}
For sensors on the $x$ axis at distances $r_sL$ on either side of the centre,
\begin{equation}
C=\frac{r_s\,(1-r_s^2)\,(3-3r_s^2+r_s^4)}{1152}.
\label{eq:C}
\end{equation}
This is positive for $0<r_s<1$: the sensor toward which the acceleration points is the warmer one.

\subsection*{The reference state}

The given conditions are $p=3$ bar, $T_m=300$ K, $a=10$ m/s$^2$ and $m=28$ amu. For the nitrogen fill we use a model gas with the assumed values $\mu=18$ $\mu$Pa\,s and $k=0.026$ W/(m\,K) at this temperature, and an assumed exponent $s=0.75$. For the device we assume $L=0.5$ mm, $W=5$ mm, $r_s=0.5$ and $\Delta T=10$ K. All numbers below belong to this model.

The density is $3.37$ kg/m$^3$, so that $\nu=5.35$ mm$^2$/s, $\alpha=7.43$ mm$^2$/s and $\mathrm{Ra}=1.05$. The heater delivers $16.3$ mW, and the gas crosses the centre at $0.162$ mm/s. With $C=7.53 \times 10^{-4}$, Eq.~\eqref{eq:signal} gives the reference signal
\begin{equation}
\delta T_0=7.90\ \mathrm{mK}.
\label{eq:ref}
\end{equation}
Each change below starts from this state. The acceleration stays the same, and so does $T_m$ unless a new value is stated.

\subsection*{Change 1: the pressure}

Suppose that the package leaks down to 1 bar, or is filled to 6 bar, at the same heater power.

\emph{Reasoning.} The conductivity does not depend on pressure, so the overheat stays the same. The density enters both steps of Eq.~\eqref{eq:steps}. A thinner gas feels less buoyancy against the same viscosity and moves more slowly. It also carries less heat per volume against the same conductivity. One third of the pressure should leave one ninth of the signal, and twice the pressure should give four times the signal.

\emph{Calculation.} At 1 bar both $\nu$ and $\alpha$ are tripled, Ra falls to $0.117$, and the signal is $0.878$ mK. At 6 bar, Ra rises to $4.20$ and the signal to $31.6$ mK. The square law also sets a leak budget. If the signal may fall by a fraction $\epsilon$, the pressure may fall by $p\,(1-\sqrt{1-\epsilon})$. For an allowed loss of 1\,\% this is $15.0$ mbar.

\subsection*{Change 2: the heater power}

Raise the power by a factor of 1.5, and lower the wall temperature so that $T_m$ stays fixed.

\emph{Reasoning.} The overheat rises in proportion to the power and acts twice. It strengthens the buoyancy that drives the flow, and it steepens the temperature profile that the flow displaces. The signal should rise as $P^2$, by a factor of $2.25$.

\emph{Calculation.} At $24.5$ mW, Eq.~\eqref{eq:power} gives $\Delta T=15$ K. Then $\mathrm{Ra}=1.57$ and the signal is $17.8$ mK. By the same square law, a small relative drift of the power appears doubled in the signal.

\subsection*{Change 3: the size}

Halve the radius, keeping $r_s$, the length $W$ and the power.

\emph{Reasoning.} The radius does not appear in Eq.~\eqref{eq:power}, so the overheat is unchanged. Closer walls slow the flow to one quarter. The ratio of carried to conducted heat contains $UL$ and loses another factor of two. One eighth of the signal should remain. If $W$ is halved as well, the same power produces twice the overheat. That recovers a factor of four and leaves one half of the signal.

\emph{Calculation.} With $L=0.25$ mm, $\mathrm{Ra}=0.131$ and the signal is $0.987$ mK. With the length also halved, $\Delta T=20$ K, $\mathrm{Ra}=0.262$ and the signal is $3.95$ mK. At fixed overheat, Eq.~\eqref{eq:gas} preserves the signal when $p^2L^3$ is constant. The cavity of half the radius therefore regains the reference signal at $2^{3/2}$ times the pressure, or $8.49$ bar.

\subsection*{Change 4: the mean temperature}

Let the mean gas temperature rise to 360 K.

\emph{Reasoning.} The expansion coefficient falls, while viscosity and conductivity rise. Each of these lowers the signal, and together they contribute $T_m^{-(1+2s)}$. The rest depends on what is held fixed. At fixed pressure the density falls, and $\rho^2$ contributes a further $T_m^{-2}$. In a sealed rigid cavity the density is constant, and this factor is absent. If the heater holds its power instead of its overheat, the higher conductivity lowers $\Delta T$ as $T_m^{-s}$, which contributes $T_m^{-2s}$. Hence
\begin{equation}
\delta T\propto
\begin{cases}
T_m^{-(3+2s)} & \text{fixed $p$ and $\Delta T$,}\\
T_m^{-(1+2s)} & \text{sealed, fixed $\Delta T$,}\\
T_m^{-(1+4s)} & \text{sealed, fixed $P$.}
\end{cases}
\label{eq:temp}
\end{equation}
The predicted factors are $0.440$, $0.634$ and $0.482$, in this order.

\emph{Calculation.} Viscosity and conductivity both rise by a factor of $1.15$. At fixed pressure the density drops to $2.81$ kg/m$^3$ and the signal to $3.48$ mK. In the sealed cavity the pressure climbs to $3.60$ bar, and the signal at fixed overheat is $5.01$ mK. At fixed power the overheat falls to $8.72$ K and the signal to $3.81$ mK.

In the last case the relative temperature coefficient is $-(1+4s)/T_m$, or $-1.33$\,\% per kelvin at the reference state. Because the signal also varies as $P^2$, a heater driven with $P\propto T_m^{(1+4s)/2}$ cancels the drift of the sealed cavity. At 360 K this takes $1.44$ times the reference power.

\subsection*{Change 5: the sensor position}

Move both sensors outward to $r_s=0.75$.

\emph{Reasoning.} The flow and Ra are unchanged, so the whole effect lies in $C$. The coefficient vanishes at the centre, where the two sensors coincide, and at the wall, where the temperature is fixed. Its maximum lies between these limits. Whether the move raises or lowers the signal depends on the profile between them, which the calculation supplies.

\emph{Calculation.} Setting the derivative of Eq.~\eqref{eq:C} to zero gives $3-18r_s^2+20r_s^4-7r_s^6=0$, which places the maximum at $r_s=0.462$. The reference position is already outside this point. At the new position $C=4.64 \times 10^{-4}$, and the signal falls to $4.87$ mK.

\subsection*{The changes compared}

The table lists the results of Eqs.~\eqref{eq:ra} and \eqref{eq:signal} for each changed state.

\begin{center}
\begin{tabular}{lcccc}
\hline
Change & $\Delta T$ (K) & Ra & $\delta T$ (mK) & $\delta T/\delta T_0$\\
\hline
Reference & $10.0$ & $1.05$ & $7.90$ & $1$\\
Pressure 1 bar & $10.0$ & $0.117$ & $0.878$ & $0.111$\\
Pressure 6 bar & $10.0$ & $4.20$ & $31.6$ & $4$\\
Power times 1.5 & $15.0$ & $1.57$ & $17.8$ & $2.25$\\
$L$ halved, fixed $P$ & $10.0$ & $0.131$ & $0.987$ & $0.125$\\
$L$ and $W$ halved, fixed $P$ & $20.0$ & $0.262$ & $3.95$ & $0.500$\\
360 K, fixed $p$ and $\Delta T$ & $10.0$ & $0.462$ & $3.48$ & $0.440$\\
360 K, sealed, fixed $\Delta T$ & $10.0$ & $0.665$ & $5.01$ & $0.634$\\
360 K, sealed, fixed $P$ & $8.7$ & $0.580$ & $3.81$ & $0.482$\\
Sensors at $r_s=0.75$ & $10.0$ & $1.05$ & $4.87$ & $0.616$\\
\hline
\end{tabular}
\end{center}

The coefficient $C$ cancels from the ratios for pressure, power and temperature, so these ratios hold for any mirror-symmetric cavity that has a nonzero $C$ and meets the premises, as long as the convection is weak in both states, so that the first order in Ra suffices. Under the same condition the ratios for size hold for the cylinder as stated, and the ratio for sensor position follows from its particular profile, Eq.~\eqref{eq:theta}.